# Depinning field of a domain wall in a weakly coupled chain: a program that tests the result

```python
# Result under test: depinning field of a domain wall in an overdamped chain
#   rho dP_n/dt = E + alpha P_n - beta P_n^3 + kappa (P_{n+1} + P_{n-1} - 2 P_n)
# In units P0 = sqrt(alpha/beta) for P and alpha*P0 for field, with k = kappa/alpha:
#   F_d = F_s - sqrt(3) k + k^(3/2) + (sqrt(3)/2) k^2 + O(k^(5/2)),
#   F_s = 2/(3 sqrt(3)) = spinodal field of one cell.
# Left cells are up, right cells are down; a positive field favours up.
# "Front cell" = first down cell beside the wall.
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import k as k_boltzmann, e as e_charge, epsilon_0

ROOT3 = np.sqrt(3.0)
U_S = -1 / ROOT3


def well_force(u):
    return u**3 - u


# Single-cell spinodal from its definition: largest field holding a down state
single = minimize_scalar(lambda u: -well_force(u), bounds=(-1, 0),
                         method="bounded", options={"xatol": 1e-12})
F_S = 2 / (3 * ROOT3)
assert abs(-single.fun - F_S) < 1e-12
assert abs(single.x - U_S) < 1e-6


def cell_roots(F):
    """Down, middle and up roots of u^3 - u = F for |F| < F_S."""
    angle = np.arccos(F / F_S) / 3
    shifts = np.array([2 * np.pi / 3, -2 * np.pi / 3, 0.0])
    return 2 / ROOT3 * np.cos(angle + shifts)


def laplacian(u):
    step = np.diff(u)
    out = np.zeros_like(u)
    out[:-1] += step
    out[1:] -= step
    return out


def solve_wall(x, k, half=10):
    """Stationary wall with front cell held at x: returns field and chain."""
    size = 2 * half
    lap_matrix = np.array([laplacian(row) for row in np.eye(size)]).T
    F = well_force(x) - ROOT3 * k
    down, _, up = cell_roots(F)
    u = np.where(np.arange(size) < half, up, down)
    u[half] = x
    for _ in range(80):
        residual = F - well_force(u) + k * laplacian(u)
        jacobian = np.diag(1 - 3 * u**2) + k * lap_matrix
        jacobian[:, half] = 1.0          # the unknown here is the field
        change = np.linalg.solve(jacobian, -residual)
        F += change[half]
        change[half] = 0.0
        u = u + change
        if np.max(np.abs(change)) < 1e-12:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    assert np.max(np.abs(F - well_force(u) + k * laplacian(u))) < 1e-11
    return F, u


def depinning(k, half=10):
    """Largest field on the branch of stationary walls."""
    best = minimize_scalar(lambda dx: -solve_wall(U_S + dx, k, half)[0],
                           bounds=(-np.sqrt(k) / 2, np.sqrt(k)),
                           method="bounded", options={"xatol": 1e-12})
    F, u = solve_wall(U_S + best.x, k, half)
    return F, u


def series(k):
    return F_S - ROOT3 * k + k**1.5 + ROOT3 / 2 * k**2


print("Scaled chain: field in alpha*P0, coupling k = kappa/alpha")
print(f"single-cell spinodal field F_s = {F_S:.6f}")
print("k | F_d numeric | F_d series | F_s - sqrt(3)k | (F_s-F_d)/k")
for k in (1e-4, 1e-3, 1e-2, 2e-2, 5e-2, 1e-1):
    F_num, _ = depinning(k)
    print(f"{k:.4f} | {F_num:.7f} | {series(k):.7f} | "
          f"{F_S - ROOT3 * k:.7f} | {(F_S - F_num) / k:.5f}")
    assert F_num >= F_S - ROOT3 * k      # lower bound without expansion
    if k <= 0.02:
        # the first omitted term is of order k^(5/2)
        assert abs(F_num - series(k)) < k**2.5

# Coefficients and cell deviations at very weak coupling
k = 1e-4
F_num, u = depinning(k)
coef_32 = (F_num - F_S + ROOT3 * k) / k**1.5
coef_2 = (F_num - F_S + ROOT3 * k - k**1.5) / k**2
assert abs(coef_32 - 1) < 2 * np.sqrt(k)
assert abs(coef_2 - ROOT3 / 2) < np.sqrt(k)
dev_up, dev_front, dev_next = u[9] - 2 / ROOT3, u[10] - U_S, u[11] - U_S
# omitted parts of the deviations are of order k^(3/2) = 1e-6
assert abs(dev_up + 2 * k / ROOT3) < 2e-6
assert abs(dev_front - k / ROOT3) < 2e-6
assert abs(dev_next + np.sqrt(k) - ROOT3 / 2 * k) < 2e-6
print(f"k=0.0001: coefficient of k^1.5 = {coef_32:.4f}, of k^2 = {coef_2:.4f}")
print(f"k=0.0001 deviations (P0): last up {dev_up:.3e}, front "
      f"{dev_front:.3e}, next down {dev_next:.3e}")

# Cause of the k^(3/2) term: hold both neighbours of the front cell fixed, the
# next down cell at the spinodal point and the last up cell at 2/sqrt(3).
# The last up cell moves only by order k, which affects F_d at order k^2
frozen = minimize_scalar(
    lambda x: -(well_force(x) - k * (2 / ROOT3 + U_S - 2 * x)),
    bounds=(-0.7, -0.4), method="bounded", options={"xatol": 1e-12})
coef_frozen = (-frozen.fun - F_S + ROOT3 * k) / k**1.5
assert abs(coef_frozen) < np.sqrt(k)
print(f"same k^1.5 coefficient with both neighbours frozen = {coef_frozen:.4f}")

# ---- Worked example: regime of ferroelectric hafnium-zirconium oxide films
P0 = 0.20                 # C/m^2, rough effective value
E_s = 2.0e8               # V/m, rough effective single-cell spinodal field
k = 0.02                  # chosen coupling ratio
width = 0.5e-9            # m, cell width normal to the wall
film = 10e-9              # m, film thickness
patch = 5e-9              # m, assumed rigid length of a sheet along the wall
alpha = E_s / (F_S * P0)
beta = alpha / P0**2
kappa = k * alpha
MV_CM = 1e8               # V/m in one MV/cm
to_mv = alpha * P0 / MV_CM

F_d, u_d = depinning(k)
F_long, _ = depinning(k, half=16)
assert abs(F_long - F_d) < 1e-10
E_d = F_d * to_mv
E_s_mv = E_s / MV_CM
print("Example inputs (rough film values; k chosen)")
print(f"P0 = {P0 * 100:.1f} uC/cm2, E_s = {E_s_mv:.3f} MV/cm, k = {k:.3f}")
print(f"cell width = {width * 1e9:.2f} nm, film = {film * 1e9:.1f} nm, "
      f"patch = {patch * 1e9:.1f} nm")
print(f"alpha = {alpha:.4e} m/F, beta = {beta:.4e} m^5/(F C^2)")
print(f"kappa = {kappa:.4e} m/F")
print(f"depinning field, numeric = {E_d:.4f} MV/cm")
print(f"depinning field, linear law = {(F_S - ROOT3 * k) * to_mv:.4f} MV/cm")
print(f"depinning field, with k^1.5 = "
      f"{(F_S - ROOT3 * k + k**1.5) * to_mv:.4f} MV/cm")
print(f"depinning field, with k^2 = {series(k) * to_mv:.4f} MV/cm")
print(f"coupling shift E_s - E_d = {E_s_mv - E_d:.4f} MV/cm "
      f"({100 * (1 - F_d / F_S):.2f} % of E_s)")
print(f"shift on going from 20 to 32 cells = "
      f"{abs(F_long - F_d) * to_mv:.1e} MV/cm")
print("P at depinning (uC/cm2): last up, front, next down = "
      + ", ".join(f"{value * P0 * 100:.2f}" for value in u_d[9:12]))


def advance(E, uniform=False, duration=1500.0, dt=0.1):
    """Integrate the SI equation; time in rho/alpha. Returns flips, speed."""
    P = np.where(np.arange(60) < 20, P0, -P0)
    if uniform:
        P = np.full(60, -P0)
    start = np.sum(P > 0)
    for _ in range(int(duration / dt)):
        rate = (E + alpha * P - beta * P**3 + kappa * laplacian(P)) / alpha
        P = P + dt * rate
    return int(np.sum(P > 0) - start), np.max(np.abs(rate)) / P0


E_pred = series(k) * alpha * P0
flips_below, speed_below = advance(0.998 * E_pred)
flips_above, _ = advance(1.002 * E_pred)
flips_uniform, speed_uniform = advance(1.002 * E_pred, uniform=True)
assert flips_below == 0 and speed_below < 1e-9
assert flips_above >= 8
assert flips_uniform == 0 and speed_uniform < 1e-9
print("Time integration over 1500 rho/alpha: cells flipped")
print(f"0.2 % below predicted field: {flips_below}; 0.2 % above: "
      f"{flips_above}; uniform down chain, 0.2 % above: {flips_uniform}")


def chain_energy(u, F):
    return (np.sum(-u**2 / 2 + u**4 / 4 - F * u)
            + k / 2 * np.sum(np.diff(u)**2))


x_top = u_d[10]
x_zero = brentq(lambda x: solve_wall(x, k)[0], -1, x_top, xtol=1e-13)
_, u_zero = solve_wall(x_zero, k)
wall_energy = chain_energy(u_zero, 0.0) + len(u_zero) / 4
assert abs(wall_energy - (2 * k - 2 * k**2)) < 10 * k**3
print(f"wall energy at zero field = "
      f"{wall_energy * alpha * P0**2 * width * 1e3:.3f} mJ/m2")


def wall_barrier(F):
    def gap(x):
        return solve_wall(x, k)[0] - F
    _, low = solve_wall(brentq(gap, -1, x_top, xtol=1e-13), k)
    _, high = solve_wall(brentq(gap, x_top, 0, xtol=1e-13), k)
    return chain_energy(high, F) - chain_energy(low, F)


def cell_barrier(F):
    down, middle, _ = cell_roots(F)
    return ((-middle**2 / 2 + middle**4 / 4 - F * middle)
            - (-down**2 / 2 + down**4 / 4 - F * down))


# ---- Size of neglected effects
energy_unit = alpha * P0**2 * width * film * patch
attempt_rate, wait = 1e12, 1e-6          # 1/s and s, rough
print("Neglected effects, sized for the example")
print(f"energy unit alpha*P0^2*volume of patch = "
      f"{energy_unit / e_charge:.3f} eV")
print(f"attempt rate = {attempt_rate:.0e} 1/s, waiting time = {wait:.0e} s")
for temperature in (300.0, 358.0):
    needed = k_boltzmann * temperature * np.log(attempt_rate * wait)
    target = needed / energy_unit
    F_wall = brentq(lambda F: wall_barrier(F) - target, 0.05, F_d - 1e-5)
    F_cell = brentq(lambda F: cell_barrier(F) - target, 0.05, F_S - 1e-9)
    assert F_wall < F_d and F_cell < F_S
    print(f"{temperature:.0f} K: barrier crossed = {needed / e_charge:.3f} eV; "
          f"field for wall {F_wall * to_mv:.3f}, "
          f"isolated cell {F_cell * to_mv:.3f} MV/cm")
    print(f"{temperature:.0f} K: thermal lowering of wall field "
          f"{(F_d - F_wall) * to_mv:.3f}, cell-wall gap "
          f"{(F_cell - F_wall) * to_mv:.3f} MV/cm")

layer, eps_layer = 0.5e-9, 30.0          # rough interface layer
E_depol = P0 * layer / (epsilon_0 * (eps_layer * film + layer))
print(f"interface layer {layer * 1e9:.1f} nm, permittivity {eps_layer:.0f}: "
      f"depolarizing field up to {E_depol / MV_CM:.3f} MV/cm")
spread = 1 - (F_d / F_S)**(2 / 3)        # E_s varies as alpha^(3/2), beta fixed
alpha_low = alpha * (1 - spread)
grid = np.linspace(-P0, 0, 200001)
E_low = np.max(beta * grid**3 - alpha_low * grid) / MV_CM
assert abs(E_low - E_d) < 1e-6
print(f"drop in alpha that lowers E_s of an isolated cell by the coupling shift = {100 * spread:.2f} %")
breakdown = 4.0                          # MV/cm, rough
print(f"rough breakdown field of the film alone = {breakdown:.1f} MV/cm; "
      f"E_d/breakdown = {E_d / breakdown:.3f}")

print("finished without a failed check")
```

Printed output:

```
Scaled chain: field in alpha*P0, coupling k = kappa/alpha
single-cell spinodal field F_s = 0.384900
k | F_d numeric | F_d series | F_s - sqrt(3)k | (F_s-F_d)/k
0.0001 | 0.3847280 | 0.3847280 | 0.3847270 | 1.72196
0.0010 | 0.3832006 | 0.3832006 | 0.3831681 | 1.69956
0.0100 | 0.3686657 | 0.3686663 | 0.3675797 | 1.62344
0.0200 | 0.3534308 | 0.3534340 | 0.3502592 | 1.57347
0.0500 | 0.3116050 | 0.3116430 | 0.2982976 | 1.46590
0.1000 | 0.2517080 | 0.2519781 | 0.2116951 | 1.33192
k=0.0001: coefficient of k^1.5 = 1.0087, of k^2 = 0.8656
k=0.0001 deviations (P0): last up -1.151e-04, front 5.765e-05, next down -9.914e-03
same k^1.5 coefficient with both neighbours frozen = 0.0058
Example inputs (rough film values; k chosen)
P0 = 20.0 uC/cm2, E_s = 2.000 MV/cm, k = 0.020
cell width = 0.50 nm, film = 10.0 nm, patch = 5.0 nm
alpha = 2.5981e+09 m/F, beta = 6.4952e+10 m^5/(F C^2)
kappa = 5.1962e+07 m/F
depinning field, numeric = 1.8365 MV/cm
depinning field, linear law = 1.8200 MV/cm
depinning field, with k^1.5 = 1.8347 MV/cm
depinning field, with k^2 = 1.8365 MV/cm
coupling shift E_s - E_d = 0.1635 MV/cm (8.18 % of E_s)
shift on going from 20 to 32 cells = 0.0e+00 MV/cm
P at depinning (uC/cm2): last up, front, next down = 22.65, -11.32, -14.04
Time integration over 1500 rho/alpha: cells flipped
0.2 % below predicted field: 0; 0.2 % above: 17; uniform down chain, 0.2 % above: 0
wall energy at zero field = 2.037 mJ/m2
Neglected effects, sized for the example
energy unit alpha*P0^2*volume of patch = 16.216 eV
attempt rate = 1e+12 1/s, waiting time = 1e-06 s
300 K: barrier crossed = 0.357 eV; field for wall 1.450, isolated cell 1.597 MV/cm
300 K: thermal lowering of wall field 0.387, cell-wall gap 0.147 MV/cm
358 K: barrier crossed = 0.426 eV; field for wall 1.401, isolated cell 1.547 MV/cm
358 K: thermal lowering of wall field 0.435, cell-wall gap 0.146 MV/cm
interface layer 0.5 nm, permittivity 30: depolarizing field up to 0.376 MV/cm
drop in alpha that lowers E_s of an isolated cell by the coupling shift = 5.53 %
rough breakdown field of the film alone = 4.0 MV/cm; E_d/breakdown = 0.459
finished without a failed check
```
